Spin filtering by a 2 nm magnetic tunnel barrier

**Problem**

A ferromagnetic insulator of thickness d = 2 nm separates two identical non-magnetic metal electrodes. The exchange interaction splits its conduction band, so that electrons at the Fermi level meet a barrier φ↑ = 1.00 eV if their spin is of the majority type and φ↓ = 1.21 eV if it is of the minority type. The electron has its free mass m everywhere. The barriers are rectangular, the bias is vanishingly small, and no spin is flipped in the barrier.

(a) Find the transmission probability at normal incidence, and identify its exponential factor for a thick barrier.

(b) Show that the exponential factor alone gives the transmitted current a spin polarization of about 77 percent.

(c) Find how the polarization depends on the splitting when the splitting is small, and what happens when the thickness is doubled.

(d) Estimate how the pre-exponential factor and oblique incidence change the result. Take an electrode Fermi energy E_F = 5 eV, measured from the bottom of the electrode band.

(e) Estimate the effects of thickness roughness, barrier mass, bias, image force and temperature.

**Solution**

**(a) Transmission through the barrier**

Let the barrier occupy 0 < x < d. The barrier height φ is measured from the Fermi level, so an electron at that level lies φ below the barrier top. The Schrödinger equation in the two regions reads

ψ'' = −k²ψ, k² = 2mE_F/ħ² (electrodes),

ψ'' = κ²ψ, κ² = 2mφ/ħ² (barrier).

Take a transmitted wave of unit amplitude, ψ = exp[ik(x − d)] for x > d. Since the mass is the same everywhere, both ψ and ψ' are continuous. At x = d this gives ψ = 1 and ψ' = ik, and the barrier solution with these values is

ψ(x) = cosh κ(x − d) + (ik/κ) sinh κ(x − d).

Write C = cosh κd and S = sinh κd. At the entrance,

ψ(0) = C − (ik/κ)S, ψ'(0) = −κS + ikC.

To the left of the barrier ψ = a exp(ikx) + b exp(−ikx). Hence ψ(0) = a + b and ψ'(0)/(ik) = a − b, and half their sum is the incident amplitude:

a = ½[ψ(0) + ψ'(0)/(ik)] = C + (i/2)(κ/k − k/κ)S.

With C² = 1 + S²,

|a|² = 1 + S²[1 + ¼(κ/k − k/κ)²] = 1 + ¼(κ/k + k/κ)²S².

The electrodes are identical, so the velocities on the two sides are equal and T = 1/|a|²:

T = [1 + (k² + κ²)² sinh²(κd)/(4k²κ²)]⁻¹.

For κd ≫ 1, sinh²(κd) ≈ exp(2κd)/4 and the 1 in the bracket is negligible. Then

T ≈ A exp(−2κd), A = 16k²κ²/(k² + κ²)².

The exponential describes attenuation inside the insulator. The factor A describes the matching of the waves at its two faces.

**(b) The polarization**

The electrodes supply equal numbers of both spins, and without spin flips the two spin currents flow in parallel. Each is proportional to its own transmission, so

P = (T↑ − T↓)/(T↑ + T↓).

A positive P means that the majority spin dominates. Exponential filtering is the approximation A↑ = A↓, in which the common factor cancels:

P = [exp(−2κ↑d) − exp(−2κ↓d)]/[exp(−2κ↑d) + exp(−2κ↓d)].

Multiply numerator and denominator by exp[(κ↑ + κ↓)d]. With δ = (κ↓ − κ↑)d this becomes

P = (exp δ − exp(−δ))/(exp δ + exp(−δ)) = tanh δ.

For the numbers, ħ²/(2m) = 0.038100 eV nm², so that

κ↑ = √(1.00/0.038100) = 5.1232 nm⁻¹.

Because √1.21 = 1.1, κ↓ = 1.1κ↑ = 5.6355 nm⁻¹. Therefore

δ = 2 × 0.5123 = 1.0246,

P = tanh 1.0246 = 0.772, or about 77 percent.

The attenuation factors themselves are 1.259 × 10⁻⁹ for the majority spin and 1.622 × 10⁻¹⁰ for the minority spin. Their ratio is 7.76, and (7.76 − 1)/(7.76 + 1) returns the same P. In this model the majority spin carries the fraction (1 + P)/2, or 89 percent, of the current. A 21 percent difference in barrier height becomes a nearly eightfold difference in attenuation because the exponent 2κd is large, about 20.

The approximation A↑ = A↓ can be given a direct meaning. Let the barrier grow from d to 2d. In the thick-barrier limit the ratio T(2d)/T(d) equals exp(−2κd), since A cancels. The polarization formed from these ratios is thus the filtering due to the added layer alone. Numerical integration of the Schrödinger equation for 2 nm and 4 nm gives 0.7717 for it, in agreement with tanh δ.

**(c) Small splitting and larger thickness**

Let φ₀ = 1.105 eV be the mean barrier, Δ = 0.21 eV the splitting and κ₀ = √(2mφ₀)/ħ. Put s = Δ/(2φ₀) = 0.095. Then κ↓ = κ₀√(1 + s) and κ↑ = κ₀√(1 − s). In the difference of the two square roots the even powers of s cancel:

√(1 + s) − √(1 − s) = s + s³/8 + …

To leading order, therefore,

δ ≈ κ₀dΔ/(2φ₀), P ≈ tanh[κ₀dΔ/(2φ₀)].

The first neglected term is smaller than the leading one by the factor s²/8, about 0.1 percent. The approximate argument is 1.0235 instead of 1.0246, and P is 0.771 instead of 0.772. Since κ₀ ∝ √φ₀, the argument varies as dΔ/√φ₀. At fixed splitting and thickness, a lower mean barrier filters better.

Doubling the thickness at fixed barriers doubles δ, and the double-argument formula for tanh gives

P(2d) = 2P/(1 + P²) = 1.543/1.596 = 0.97.

The price is a further factor of 1.3 × 10⁻⁹ in the majority transmission at normal incidence. In the opposite direction, tanh δ tends to zero with d, but there the thick-barrier form of T no longer holds and the full expression from part (a) is needed.

**(d) Prefactor and oblique incidence**

Since k² ∝ E_F and κ² ∝ φ with the same constant, the prefactor is

A = 16E_Fφ/(E_F + φ)².

This gives A↑ = 80/36 = 2.222 and A↓ = 96.8/38.56 = 2.510. For φ < E_F the prefactor grows with φ, so it favours the minority spin and weakens the filter. The ratio T↑/T↓ is now (A↑/A↓)exp(2δ), and a factor in this ratio adds half its logarithm to the argument of tanh:

P = tanh[δ + ½ ln(A↑/A↓)] = tanh(1.0246 − 0.0609) = 0.746.

The numerically integrated transmissions, 2.799 × 10⁻⁹ and 4.072 × 10⁻¹⁰, give the same value.

Electrons also arrive obliquely. In a flat junction the wave vector q parallel to the interfaces is conserved, and the energy in that motion is not available for crossing the barrier. The decay constant becomes √(κ² + q²). At small bias each parallel wave vector contributes to the current in proportion to its transmission. Keep the exponential alone, and use d²q = π du with u = q². Apart from the common factor π, each spin has the weight

W = ∫₀^∞ exp[−2d√(κ² + u)] du.

The true upper limit is k², but the integrand is negligible there. Substitute p = √(κ² + u), so that du = 2p dp, and integrate by parts:

W = 2∫_κ^∞ p exp(−2pd) dp = (1 + 2κd) exp(−2κd)/(2d²).

The factor 1 + 2κd is larger for the minority spin. Its decay constant κ is larger, so √(κ² + q²) rises more slowly with q and a wider range of directions contributes. The ratio of the weights is

W↑/W↓ = 7.762 × (21.49/23.54) = 7.09,

and P = 6.09/8.09 = 0.753.

When the full transmission, prefactor included, is integrated over all parallel wave vectors, P = 0.728. Both effects lower the polarization. Together they take away about four percentage points, so the figure of 77 percent belongs to the exponential model and not to the full rectangular-barrier problem.

**(e) Further corrections**

Each estimate below starts again from exponential filtering at normal incidence and changes one thing.

*Roughness.* Let the local thickness t have a Gaussian distribution of mean d and standard deviation σ, and let each patch conduct as a flat barrier. With y = t − d, complete the square in the exponent of the average:

−y²/(2σ²) − 2κ(d + y) = −(y + 2κσ²)²/(2σ²) − 2κd + 2κ²σ².

Integration over y leaves the mean attenuation exp(−2κd + 2κ²σ²). The current is concentrated around the thickness d − 2κσ², not around d. This requires d − 2κσ² to be positive and many σ away from zero. Forming the ratio of the two spins gives

P = tanh[(κ↓ − κ↑)d − σ²(κ↓² − κ↑²)].

For σ = 0.2 nm the majority current is centred on 1.59 nm. The second term in the bracket is 0.04 × 0.21/0.0381 = 0.220, and P = tanh 0.804 = 0.67. Thin spots carry most of the current, and they filter less.

*Barrier mass.* Both decay constants scale as the square root of the mass in the barrier. For a mass of 0.5m, P = tanh(1.0246 × √0.5) = 0.62.

*Bias.* A voltage V tilts the barrier to φ − eVx/d, with e > 0. In the semiclassical (WKB) approximation κd is replaced by the integral of the local decay constant. For an electron at the emitter Fermi level and eV < φ,

∫₀^d κ dx = [2d√(2m)/(3ħeV)] [φ^(3/2) − (φ − eV)^(3/2)].

At V = 0.1 V, a field of 0.5 MV/cm, this gives P = 0.78 for electrons at that level. The tilt lowers their mean barrier and leaves the splitting unchanged, which by part (c) raises P. Electrons lower in the energy window eV also carry current. They meet a higher barrier and are filtered less, so the current as a whole is less polarized than this value. Averaged over the window, P is 0.773, hardly above the zero-bias 0.772. Since the electrodes are identical, reversing V cannot change the polarization of the whole current, and its change therefore has no term linear in V.

*Image force.* An electron between two metal planes is attracted by its images. At the midpoint, images of opposite sign lie at distances d, 3d, 5d, … on both sides, and images of equal sign at 2d, 4d, …. The energy is half that of real charges at these places, because the images are induced. In Gaussian units, with dielectric constant ε,

U(d/2) = −(e²/εd)(1 − 1/2 + 1/3 − …) = −e² ln 2/(εd).

For a rough high-frequency value ε = 5 this is −0.10 eV. At a general position the same construction gives

U(x) = (e²/4ε){−1/x + Σₙ[2/(nd) − 1/(nd + x) − 1/(nd − x)]}, n = 1, 2, 3, …

Adding U(x) to both barriers, and integrating the local κ over the region where the barrier remains positive, gives P = 0.81. Two tendencies compete. A lower barrier increases the difference of the decay constants, while the region of decay becomes narrower. For these numbers the first prevails. The direction of the change is more trustworthy than its size, since the semiclassical form is doubtful close to the metals, where U varies steeply. If the wave equation is solved with the divergence of U cut off near the metals, the normal-incidence value rises from 0.746 to between 0.76 and 0.78, depending on the cutoff. This rise of 0.02 to 0.03 is smaller than the semiclassical 0.04.

*Temperature.* Assume that the splitting is proportional to the magnetization and that the mean barrier stays fixed. The given barriers then refer to zero temperature. In mean-field theory for a local spin J = 7/2, the reduced magnetization M/M₀ is the average of μ/J over the levels μ = −J, …, J, with weights exp(yμ) and

y = 3(M/M₀)T_C/[(J + 1)Θ],

where Θ is the temperature and T_C the ordering temperature. For small y the average of μ is yJ(J + 1)/3. The condition then reads M/M₀ = (M/M₀)T_C/Θ, which places the onset of order at Θ = T_C. With T_C = 17 K, the self-consistent solution is:

- at 4.2 K, M/M₀ = 0.98 and P = 0.76;
- at 12 K, M/M₀ = 0.71 and P = 0.62;
- at 300 K, M/M₀ = 0 and P = 0.

Mean-field theory leaves out spin waves and overestimates M at low temperature. For a spin-7/2 magnet on a face-centred cubic lattice, spin waves bring M/M₀ at 4.2 K to about 0.96, which lowers P by up to about 0.01.

The thermal spread of electron energies matters far less. To first order, the exponent 2κd changes by one when the energy changes by φ/(κd), which is 98 meV for the majority spin, whereas the thermal energy at 4.2 K is 0.36 meV.

**Comparison with real barriers**

The splitting and ordering temperature are of the order known for europium sulphide, EuS. Its conduction-band splitting is a few tenths of an eV, and the bulk material becomes ferromagnetic near 17 K. Films a few nanometres thick can order at a lower temperature, and the barrier height depends on the electrodes, so the barriers used here are model values. Among the assumptions that need checking for a real film are uniform thickness and a free-electron mass inside the barrier. With the values tried here, and with exponential filtering at normal incidence, a roughness of 0.2 nm lowers P from 0.77 to 0.67, and a halved mass lowers it to 0.62. With the full transmission over all parallel wave vectors, and ψ'/mass continuous at the faces, the corresponding values are 0.60 and 0.57, starting from 0.73. The image force acts in the other direction. These are separate estimates, not bounds, and they do not simply add. Spin flips and tunnelling through defects are left out altogether. A memory element working at room temperature could not use a barrier with this ordering temperature, because the splitting, and with it the filtering, would be absent in this model.

Values computed for the example and the checks

```
thickness d = 2.00 nm
barriers up, down = 1.00, 1.21 eV
hbar^2/(2m) = 0.038100 eV nm^2
kappa up = 5.1232 1/nm
kappa down = 5.6355 1/nm
kappa difference = 0.5123 1/nm
attenuation exp(-2 kappa d) up = 1.259e-09
attenuation exp(-2 kappa d) down = 1.622e-10
attenuation ratio up/down = 7.762
argument of tanh = 1.0246
P, exponential filtering = 0.7717 = 77.2 percent
P, added 2 nm layer, wave equation = 0.7717
mean barrier, splitting = 1.105, 0.21 eV
small-splitting argument = 1.0235
P, small-splitting formula = 0.7713
electrode Fermi energy (rough) = 5.0 eV
electrode wave number = 11.456 1/nm
prefactors up, down = 2.222, 2.510
T up, down, wave equation = 2.799e-09, 4.072e-10
P with prefactors, normal incidence = 0.7459
P with oblique incidence, exponential only = 0.7527
P with prefactors and oblique incidence = 0.7278
bias = 0.10 V, field = 0.50 MV/cm
P at this bias, exponential only = 0.7814
thickness roughness = 0.20 nm
P with roughness = 0.6664
P with barrier mass 0.50 m = 0.6197
dielectric constant (rough) = 5.0
image energy at mid-barrier = -0.0998 eV
P with image force = 0.8117
ordering temperature (rough) = 17.0 K
at 4.2 K: M/M0 = 0.9780, P = 0.7625
at 12.0 K: M/M0 = 0.7133, P = 0.6234
at 300.0 K: M/M0 = 0.0000, P = 0.0000
thermal energy at 4.2 K = 0.362 meV
energy scale of attenuation = 97.6 meV
```
